# What the Average-Lattice Satellite of a Coherent Superlattice Measures

## 1. The form fixed by symmetry and dimensions

A superlattice repeats a stack of crystal layers along its normal, $z$. Layer $i$ of the repeated unit has $N_i$ lattice planes of normal spacing $d_i$. The period $\Lambda$ therefore contains $N=\sum_iN_i$ planes. In a symmetric reflection the scattering vector $q$ lies along $z$, and diffraction gives a row of satellites. One of them grows out of the ordinary order-$\ell$ Bragg peak that the stack would show if all spacings were equal. This is the average-lattice satellite, at $q_0$, and the spacing read from it is

$$
\bar d\equiv\frac{2\pi\ell}{q_0}. \tag{1}
$$

Translational symmetry restricts what $\bar d$ can depend on. The stack maps onto itself under a shift by $\Lambda$, however $\Lambda$ is divided among the planes. With the integers $N$ and $\ell$ fixed, the satellite positions can therefore depend on the spacings through $\Lambda$ alone. Since $\bar d$ is a length and $\Lambda$ is the one length available, $\bar d=c\,\Lambda$ with $c$ a pure number. Equal spacings $d$ give $\Lambda=Nd$ and must return $\bar d=d$, so $c=1/N$:

$$
\bar d=\frac{\Lambda}{N}. \tag{2}
$$

An equal-weight average of the layer spacings does not have this form in general, because it can change while $\Lambda$ and $N$ stay fixed. It remains to derive the satellites from the scattered amplitude, to state in which sense (2) is a thickness-weighted average, and to find when the peak fails to show it.

## 2. Satellites from the scattered amplitude

Assume single (kinematic) scattering and $M$ identical periods. Plane $j$ of a period lies at $z_j$ and scatters with strength $f_j$, taken as real and constant over the narrow range of $q$ considered. With $q=4\pi\sin\theta/\lambda$, where $\theta$ is the Bragg angle and $\lambda$ the wavelength, the amplitude is

$$
A(q)=\sum_{n=0}^{M-1}\sum_{j=1}^{N}f_je^{iq(z_j+n\Lambda)}
=F(q)\sum_{n=0}^{M-1}e^{inq\Lambda},\qquad
F(q)=\sum_{j=1}^{N}f_je^{iqz_j}. \tag{3}
$$

The sum over periods is geometric, so the intensity is

$$
I(q)=|F(q)|^2\,\frac{\sin^2(Mq\Lambda/2)}{\sin^2(q\Lambda/2)}. \tag{4}
$$

For large $M$ the second factor is sharply peaked where all periods scatter in phase:

$$
q_m=\frac{2\pi m}{\Lambda},\qquad m\ \text{integer}. \tag{5}
$$

The factor $|F|^2$ sets the strength of these peaks but, in this limit, not their positions.

To find the index of the average-lattice satellite, hold $\Lambda$ and $N$ fixed and deform the spacings continuously to the common value $\Lambda/N$. Every $q_m$ stays where it is. At the end of the deformation the order-$\ell$ Bragg peak lies at $2\pi\ell N/\Lambda$, which is $q_m$ with $m=\ell N$. Hence

$$
q_0=\frac{2\pi\ell N}{\Lambda}, \tag{6}
$$

and (1) gives (2) again. The satellite separation $2\pi/\Lambda$ gives the period, but $\bar d$ also requires $N$, which says which satellite belongs to the average lattice.

## 3. Which average it is

Let each plane own half of the gap on either side of it. At an A/B interface the gap is then $(d_A+d_B)/2$, and the layer thicknesses are $t_i=N_id_i$. If the interfaces add a further length $\delta$ per period, then

$$
\bar d=\frac{\sum_iN_id_i+\delta}{N}. \tag{7}
$$

For $\delta=0$ this is the arithmetic mean weighted by plane number. Substituting $N_i=t_i/d_i$ into the denominator gives

$$
\bar d=\frac{\sum_it_i}{\sum_it_i/d_i}
\quad\Longleftrightarrow\quad
\frac1{\bar d}=\frac{\sum_it_i\,(1/d_i)}{\sum_it_i}. \tag{8}
$$

With actual, strained thicknesses as weights, the satellite thus measures the harmonic mean of the spacings. Put differently, it averages the local wave number $2\pi\ell/d_i$ over thickness. That is the natural quantity, because the phase collected across a layer is wave number times thickness.

The phrase "thickness-weighted spacing" could also mean the arithmetic mean

$$
d_t=\frac{\sum_it_id_i}{\sum_it_i}=\frac{\sum_iN_id_i^2}{\sum_iN_id_i}
=\frac{\langle d^2\rangle}{\langle d\rangle},
$$

where $\langle\cdot\rangle$ is the average over planes and $\langle d\rangle=\bar d$. Therefore

$$
d_t-\bar d=\frac{\langle d^2\rangle-\langle d\rangle^2}{\langle d\rangle}
=\frac{N_AN_B(d_A-d_B)^2}{N\Lambda}, \tag{9}
$$

the last form holding for two layers, whose variance is $N_AN_B(d_A-d_B)^2/N^2$. The two readings agree to first order in the spacing difference and part at second order.

The equal-weight mean $d_e=(d_A+d_B)/2$ differs already at first order:

$$
d_e-\bar d=\frac{N(d_A+d_B)-2N_Ad_A-2N_Bd_B}{2N}
=\frac{(N_B-N_A)(d_A-d_B)}{2N}. \tag{10}
$$

It is correct if the layers have equal plane numbers. If they have equal thicknesses instead, (8) gives $\bar d=2d_Ad_B/(d_A+d_B)$, which differs from $d_e$ at second order. If $N_A\ll N_B$, $\bar d$ tends to $d_B$, while $d_e$ stays halfway between the layers.

There is one thickness for which the arithmetic reading is exact. Count each layer in planes of a common reference spacing $d_r$, so that $T_i=N_id_r$, and define the strain $e_i=d_i/d_r-1$. For $\delta=0$, (7) becomes

$$
\frac{\bar d}{d_r}-1=\frac{\sum_iN_ie_i}{N}=\frac{\sum_iT_ie_i}{\sum_iT_i}. \tag{11}
$$

The satellite measures the normal strain weighted by reference thickness.

The same rule covers more layers. Take 20, 8 and 5 planes with spacings 0.2830, 0.2860 and 0.2845 nm, and an interface excess of 0.001 nm per period. The period is $5.6600+2.2880+1.4225+0.0010=9.3715$ nm, and division by 33 gives $\bar d=0.28398$ nm. The equal-weight mean would be 0.2845 nm.

## 4. What coherence adds

Equation (2) was derived from periodicity, not from coherence. Coherence determines the spacings that enter it. Let the layers be cubic crystals with (001) planes and relaxed lattice parameters $a_i$, all forced to the in-plane parameter $a_s$ of the substrate. The in-plane strain is $\varepsilon_{\parallel,i}=(a_s-a_i)/a_i$. The surface is free, so the normal stress vanishes:

$$
C_{11}\varepsilon_{\perp,i}+2C_{12}\varepsilon_{\parallel,i}=0
\quad\Rightarrow\quad
\varepsilon_{\perp,i}=-\frac{2C_{12}}{C_{11}}\,\varepsilon_{\parallel,i}. \tag{12}
$$

In a zinc-blende crystal one monolayer, a cation plane with its anion plane, has thickness $a/2$. Taking this as the plane spacing,

$$
d_i=\frac{a_i(1+\varepsilon_{\perp,i})}{2}
=\frac12\left[a_i+\frac{2C_{12}}{C_{11}}(a_i-a_s)\right]. \tag{13}
$$

The satellite therefore averages strained spacings, not the relaxed values $a_i/2$. In (13) $d_i$ is linear in $a_i$. If $a_i$ is in turn linear in composition and the elastic ratio is common to the layers, then intermixing that conserves the composition summed over a period leaves $\Lambda$ and $\bar d$ unchanged.

Now let B be the substrate material, so that $d_B=a_s/2$. Subtracting $d_B$ from (7) with $\delta=0$ gives $\bar d-d_B=N_A(d_A-d_B)/N$, or

$$
\frac{\bar d}{d_B}-1=\frac{N_A}{N}\left(\frac{d_A}{d_B}-1\right). \tag{14}
$$

An equal-weight reading would set $\bar d=(d_A+d_B)/2$ and infer $d_A'=2\bar d-d_B$. The inferred mismatch is then

$$
\frac{d_A'}{d_B}-1=2\left(\frac{\bar d}{d_B}-1\right)
=\frac{2N_A}{N}\left(\frac{d_A}{d_B}-1\right). \tag{15}
$$

The error is a factor fixed by the layer design, and no improvement in angular resolution removes it.

## 5. When the average satellite disappears

Position and visibility are separate matters. For two layers with $\delta=0$, define the phase misfit per plane at the satellite, $\kappa_i=q_0d_i-2\pi\ell$. By (6), $N_A\kappa_A+N_B\kappa_B=q_0\Lambda-2\pi\ell N=0$. The phase misfit built up across layer A is therefore undone across layer B. Its size is

$$
\phi=N_A\kappa_A=2\pi\ell N_A\frac{Nd_A-\Lambda}{\Lambda}
=\frac{2\pi\ell N_AN_B(d_A-d_B)}{\Lambda}, \tag{16}
$$

because $Nd_A-\Lambda=N_B(d_A-d_B)$.

The planes of A lie at $(j+\tfrac12)d_A$, with $j=0,\dots,N_A-1$. Each phase factor is $(-1)^\ell e^{i\kappa_A(j+1/2)}$, and the geometric sum is

$$
\sum_{j=0}^{N_A-1}e^{i\kappa_A(j+1/2)}
=\frac{e^{iN_A\kappa_A}-1}{e^{i\kappa_A/2}-e^{-i\kappa_A/2}}
=e^{i\phi/2}\,\frac{\sin(\phi/2)}{\sin(\kappa_A/2)} .
$$

Layer B starts with the phase $\phi$ and has $N_B\kappa_B=-\phi$. Its sum is $e^{i\phi}e^{-i\phi/2}\sin(-\phi/2)/\sin(\kappa_B/2)$. Adding the two layers,

$$
F(q_0)=(-1)^\ell e^{i\phi/2}\sin\frac{\phi}{2}
\left[\frac{f_A}{\sin(\kappa_A/2)}-\frac{f_B}{\sin(\kappa_B/2)}\right]. \tag{17}
$$

For $|\kappa_i|\ll1$, use $\sin(\kappa_A/2)\approx\phi/2N_A$ and $\sin(\kappa_B/2)\approx-\phi/2N_B$:

$$
|F(q_0)|\approx(N_Af_A+N_Bf_B)\left|\frac{\sin(\phi/2)}{\phi/2}\right|. \tag{18}
$$

For small $\phi$ the planes scatter nearly in phase and the average satellite is strong. At $|\phi|=2\pi$ it vanishes, provided each layer has more than one plane, and the visible peaks then have other indices. Reading the strongest of them as the average lattice would give a wrong $\bar d$, although (2) still holds. At fixed spacings and layer ratio $\phi$ is proportional to $\Lambda$, so the extinction is reached by thickening the period. A neighbouring satellite can become the strongest peak well before that, while the average one is still visible.

## 6. Pulling of the peak in a finite stack

With few periods the peaks are broad, and the slope of $|F|^2$ displaces their maxima. Put $x=q-q_0$. Since $q_0\Lambda$ is a multiple of $2\pi$, the second factor in (4) depends on $x$ alone. Using $\ln\sin u=\ln u-u^2/6+\dots$,

$$
\ln\frac{\sin^2(Mx\Lambda/2)}{\sin^2(x\Lambda/2)}
=\ln M^2-\frac{(M^2-1)\Lambda^2x^2}{12}+\dots \tag{19}
$$

Let $s=d\ln|F|^2/dq$ at $q_0$. It follows from (3) as $s=2\,\mathrm{Re}(F^*F')/|F|^2$ with $F'=\sum_jiz_jf_je^{iq_0z_j}$. Setting the derivative of $\ln I$ to zero gives

$$
s-\frac{(M^2-1)\Lambda^2x}{6}=0
\quad\Rightarrow\quad
x=\frac{6s}{(M^2-1)\Lambda^2}. \tag{20}
$$

The displacement falls as $1/M^2$, while the distance from the peak to its first zero, $2\pi/M\Lambda$, falls as $1/M$. The curvature of $\ln|F|^2$, left out here, would add a term independent of $M$ to the coefficient of $x$, a relative correction of order $1/M^2$.

## 7. A worked example

Take $a_s=0.565$ nm, $a_A=0.569$ nm and $C_{12}/C_{11}=0.45$, with layer B of substrate material. Let $N_A=12$, $N_B=48$, $M=5$, $f_A/f_B=1.03$ and $\lambda=0.154$ nm. The 004 reflection is the order $\ell=2$ of the monolayer spacing. From (13),

$$
d_A=\tfrac12(0.569+0.90\times0.004)=0.2863\ \text{nm},\qquad d_B=0.2825\ \text{nm}.
$$

The thicknesses are $t_A=3.436$ nm and $t_B=13.560$ nm, so $\Lambda=16.996$ nm and

$$
\bar d=\frac{16.9956}{60}=0.28326\ \text{nm},\qquad d_e=0.28440\ \text{nm}.
$$

The satellite lies at $q_0=4\pi/\bar d=44.363\ \text{nm}^{-1}$, or $\theta_0=32.934^\circ$. The equal-weight mean would put it at $32.785^\circ$, lower by 535 arcsec. The thickness-weighted arithmetic mean exceeds $\bar d$ by $8\times10^{-6}$ nm, which corresponds to about 4 arcsec.

The normal spacing of A exceeds that of B by 1.345 %, and by (14) the average lattice shows one fifth of this, 0.269 %. The equal-weight reading (15) would return 0.538 % for layer A, which is 40 % of the true mismatch. None of these is the normal strain of A relative to its own relaxed lattice, which (12) gives as 0.633 %.

The phase (16) is $\phi=1.62$ rad, and the amplitude (17) is 0.89 of its in-phase value, so the average satellite is strong. With the spacings and layer ratio held fixed, it would vanish near $\Lambda=17.0\times2\pi/1.62\approx66$ nm. The next satellite at higher angle already overtakes it near $\Lambda\approx34$ nm, so beyond that period the strongest peak no longer marks the average lattice. Five periods of 34 or 66 nm, 170 or 330 nm in all, exceed the critical thickness estimated in Section 8, so a real stack of that size need not keep these coherent spacings.

The position does not fix the two spacings separately. Halving both deviations from $\bar d$ gives 0.28478 and 0.28288 nm, with the same $\Lambda$, $N$ and satellite positions (5). The intensities do differ. Evaluating $|F|^2$ from (3), the satellites just below and above the average one have 0.075 and 0.131 of its intensity in the original structure, but 0.021 and 0.025 in the altered one.

## 8. How far the measured peak can be trusted

**Stack and substrate.** The full width at half maximum, found numerically from (4), is 197 arcsec. The slope is $s=2.84$ nm, and (20) predicts a shift of 7.4 arcsec to higher angle; the numerical maximum of (4) is shifted by 7.1 arcsec. The substrate also scatters. Let its planes lie at $-(k+\tfrac12)d_B$ with $k=0,1,2,\dots$, directly below a first layer A. With vanishing absorption their amplitude is

$$
A_s(q)=f_B\,\frac{e^{-iqd_B/2}}{1-e^{-iqd_B}}. \tag{21}
$$

Maximizing $|A+A_s|^2$ numerically moves the peak up by another 14.6 arcsec. This value belongs to the stated layer sequence without a cap.

The two shifts add to 21.7 arcsec, or $1.05\times10^{-4}$ rad. Differentiating Bragg's law at fixed $\lambda$ gives $\Delta\bar d/\bar d=-\cot\theta_0\,\Delta\theta=-1.6\times10^{-4}$. By (14) the error in the mismatch of A is $N/N_A=5$ times larger, $-0.08$ percentage points, or about 6 % of the true 1.345 %. Diluting the strained layer thus amplifies the error in its strain. These shifts also exceed the roughly 4 arcsec between the two thickness-weighted means, so an uncorrected peak position from this stack cannot tell them apart.

**Refraction and multiple scattering.** For refractive index $1-\delta_r$, the normal wave vector inside is $(2\pi/\lambda)\sqrt{\sin^2\theta-2\delta_r}$ to first order in $\delta_r$ under the root. The Bragg angle outside therefore rises by about $2\delta_r/\sin2\theta_0$. Here $\delta_r=r_e\lambda^2n_e/2\pi$, with $r_e$ the classical electron radius and $n_e$ the electron density. Counting all electrons of four GaAs units per cubic cell gives $\delta_r=1.51\times10^{-5}$ and a shift of 6.8 arcsec. If the satellite angle is read on an absolute scale and compared with the nominal $d_B$, this shift adds to the two above and raises the error in the mismatch of A from about 6 % to about 8 %. If $d_B$ is instead taken from the substrate peak, as is usual, that peak is raised by nearly the same 6.8 arcsec, refraction cancels in the difference, and the error stays near 6 %. If every electron of the stack scattered in phase, the reflected amplitude would be $r_e\lambda n_eM\Lambda/\sin\theta_0$ and the reflectivity 0.9 %. This upper estimate supports single scattering within the stack; it says nothing about the substrate at its own Bragg peak.

**Coherence.** Let two arrays of misfit dislocations relieve a strain $g$ of the misfit $f$ in a film of thickness $h$. In isotropic elasticity, with Poisson ratio $\nu$, shear modulus $\mu$ and Burgers vector length $b$, the energy per area is

$$
\frac E\mu=\frac{2(1+\nu)}{1-\nu}h(f-g)^2
+\frac{2g}{b\cos\beta}\,\frac{b^2(1-\nu\cos^2\alpha)}{4\pi(1-\nu)}\left(\ln\frac hb+1\right).
$$

Here $\alpha$ is the angle between Burgers vector and line, and $b\cos\beta$ is the relief per dislocation. Setting $\partial E/\partial g=0$ at $g=0$ gives the critical thickness

$$
h_c=\frac{b(1-\nu\cos^2\alpha)}{8\pi(1+\nu)f\cos\beta}\left(\ln\frac{h_c}b+1\right). \tag{22}
$$

Take $b=a_s/\sqrt2$, $\nu=C_{12}/(C_{11}+C_{12})=0.31$ and $\cos\alpha=\cos\beta=\tfrac12$. A single A layer, with $f=0.708$ %, has $h_c\approx15$ nm. The stack at its mean misfit, 0.142 %, has $h_c\approx104$ nm. The actual 3.4 nm and 85 nm lie below these equilibrium estimates, whose logarithm contains an assumed core energy.

**The real case.** The parameters are rounded values in the rough regime of GaAs(001) with InGaAs layers holding about a tenth indium, measured with copper K$\alpha$ radiation. Five periods is a short stack, chosen here to stay below (22). Real interfaces need not be ideal, nor plane numbers exactly as designed. If the mean number of planes per composition period is not an integer, the average satellite need not sit at an integer multiple of $2\pi/\Lambda$ as in (5), but $\bar d$ remains $\Lambda$ divided by the mean plane number. An interface excess of 0.005 nm per period would lower the angle by 39 arcsec, and one additional A plane per period by 24 arcsec. Both alter the true $\bar d$, so the satellite reports them correctly; the error arises when the change is assigned to the strain of layer A. If the layers relax, (2) survives as long as the stack remains periodic, but (13) no longer links $\bar d$ to the relaxed lattice parameters.
